# How quantum capacitance adds to the equivalent oxide thickness of a channel: test program

```python
"""
Result under test: a degenerate, single-valley, spin-degenerate 2D electron
sheet of effective mass m_r*m0 adds
    t_Q = K_REF*eps0/C_Q = K_REF*a0/(4*m_r),   C_Q = e^2*m_r*m0/(pi*hbar^2),
to the equivalent oxide thickness (EOT); about 0.77 nm for m_r = 0.067.
K_REF: relative permittivity of SiO2; a0: Bohr radius; eps0: vacuum permittivity.
Internal units: nm, eV, V; sheet densities in 1/nm^2 (1/nm^2 = 1e14/cm^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, j1

# Constants in internal units
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                  # e/eps0, V nm
A0 = sc.physical_constants["Bohr radius"][0] * 1e9
KB = sc.k / sc.e                                  # eV/K

# Example inputs: rough typical values for Al2O3 on a GaAs well
K_REF, K_OX, K_CH = 3.9, 9.0, 12.9
M_R, T_OX, WELL, DENS, TEMP = 0.067, 4.0, 10.0, 0.02, 300.0
GAP_BULK, OFFSET, M_OX, F_BREAK = 1.42, 2.0, 0.25, 7.0
D_TRAP = 0.05                                     # traps, 1/(eV nm^2)
L_OFFSET, M_L_LONG, M_L_TRANS = 0.29, 1.9, 0.075  # L valleys of GaAs

# Derived formulas
dos = M_R / (2 * np.pi * H2)
c_q = sc.e * dos * 1e18 * 100                     # uF/cm^2
t_q = K_REF * A0 / (4 * M_R)
eot_ox = K_REF * T_OX / K_OX
e_fermi = DENS / dos


def eot_from_slope(dn_dv):
    """EOT of a capacitance e*dn/dV, with n in 1/nm^2 and V in volts."""
    return K_REF / (COUL * dn_dv)


# Explicit plane-wave states in a periodic square
BOX = 2000.0
k_axis = 2 * np.pi / BOX * np.arange(-340, 341)
kinetic = (H2 / M_R * (k_axis[:, None]**2 + k_axis[None, :]**2)).ravel()


def counted_dos(energies, low, high):
    inside = np.count_nonzero((energies > low) & (energies <= high))
    return 2 * inside / BOX**2 / (high - low)


dos_count = counted_dos(kinetic, 0.02, 0.12)
t_q_count = eot_from_slope(dos_count)
assert abs(dos_count / dos - 1) < 5e-3
assert abs(t_q_count / t_q - 1) < 5e-3
assert abs(t_q - 0.77) < 0.005

# Series law: choose the electron number that minimises the total energy
levels = np.repeat(np.sort(kinetic[kinetic < 0.3]), 2)
number = np.arange(1, levels.size + 1, dtype=float)
band_energy = np.cumsum(levels)
oxide_energy = COUL * T_OX / K_OX * number**2 / (2 * BOX**2)


def density_at_voltage(voltage):
    best = np.argmin(band_energy + oxide_energy - voltage * number)
    return number[best] / BOX**2


slope_v = (density_at_voltage(0.4) - density_at_voltage(0.1)) / 0.3
eot_min = eot_from_slope(slope_v)
assert abs((eot_min - eot_ox) / t_q - 1) < 0.01   # discrete shells


# Finite temperature: Fermi sums over the same states
def thermal_density(mu, kt):
    return 2 * expit((mu - kinetic) / kt).sum() / BOX**2


def thermal_t_q(temp):
    return t_q / (1 - np.exp(-DENS / (dos * KB * temp)))


mu_at = {}
for temp in (TEMP, 77.0):
    kt = KB * temp
    mu = brentq(lambda x: thermal_density(x, kt) - DENS, -0.1, 0.2)
    step = 1e-4
    slope = (thermal_density(mu + step, kt)
             - thermal_density(mu - step, kt)) / (2 * step)
    assert abs(eot_from_slope(slope) / thermal_t_q(temp) - 1) < 1e-3
    mu_at[temp] = mu
kt = KB * TEMP
n_one_percent = dos * kt * np.log(101.0)

# Finite channel thickness: self-consistent hard-wall well
# (with a 2-3 eV oxide barrier and a 0.25 eV back barrier, the layer EOT
# would be about 0.8 nm at DENS)
POINTS = 400
dz = WELL / (POINTS + 1)


def well_states(potential, mass):
    hop = H2 / (mass * dz**2)
    return eigh_tridiagonal(2 * hop + potential, -hop * np.ones(POINTS - 1),
                            select="i", select_range=(0, 1))


def solve_well(density):
    """Return two levels, potential and layer energy per area."""
    field = COUL * density / K_CH
    potential = np.zeros(POINTS)
    for _ in range(300):
        energy, wave = well_states(potential, M_R)
        prob = wave[:, 0]**2
        beyond = np.concatenate(([1.0], 1 - np.cumsum(prob)[:-1]))
        new = field * dz * np.cumsum(beyond)
        change = np.max(np.abs(new - potential))
        potential = 0.5 * (potential + new)
        if change < 1e-10:
            break
    assert change < 1e-10
    z_kinetic = energy[0] - prob @ potential
    layer = density * z_kinetic + density * field * dz * (beyond @ beyond) / 2
    return energy, potential, layer


flat = solve_well(0.0)[0]
tiny = 1e-4
t_rigid = K_REF / K_CH * WELL * (1 / 3 + 5 / (8 * np.pi**2))
t_small = K_REF / COUL * (solve_well(tiny)[0][0] - flat[0]) / tiny
assert abs(t_small / t_rigid - 1) < 0.01
dn = 0.01 * DENS
upper, lower = solve_well(DENS + dn), solve_well(DENS - dn)
sub, u_well, _ = solve_well(DENS)
assert abs((upper[2] - lower[2]) / (2 * dn) / sub[0] - 1) < 1e-3
t_layer = K_REF / COUL * (upper[0][0] - lower[0][0]) / (2 * dn)

# Nonparabolic band: E(1 + alpha E) = gamma
alpha = (1 - M_R)**2 / GAP_BULK
gamma_z = H2 * (np.pi / WELL)**2 / M_R
gamma_f = gamma_z + e_fermi
np_factor = np.sqrt(1 + 4 * alpha * gamma_f)
np_levels = (np.sqrt(1 + 4 * alpha * (kinetic + gamma_z)) - 1) / (2 * alpha)
np_fermi = (np_factor - 1) / (2 * alpha)
np_count = counted_dos(np_levels, np_fermi - 0.02, np_fermi + 0.02)
assert abs(np_count / (dos * np_factor) - 1) < 0.01

# Exchange in an ideal sheet at zero temperature
t_exchange = -K_REF / (4 * np.pi * K_CH) * np.sqrt(2 / (np.pi * DENS))
hole = quad(lambda x: (j1(x) / x)**2, 1e-9, 200, limit=500)[0]


def exchange_energy(density):
    """Energy per area from the pair hole -(1/2)*(2 J1(x)/x)^2, x = kF*r."""
    k_f = np.sqrt(2 * np.pi * density)
    pair = -0.5 * 4 * hole / k_f                  # radial integral of hole/r
    return 0.5 * density**2 * 2 * np.pi * pair * COUL / (4 * np.pi * K_CH)


h = 0.02 * DENS
curvature = (exchange_energy(DENS + h) - 2 * exchange_energy(DENS)
             + exchange_energy(DENS - h)) / h**2
assert abs(K_REF / COUL * curvature / t_exchange - 1) < 2e-3

# Sizes of other neglected effects, with subbands of the hard-wall well
# (with a 2-3 eV oxide barrier and a 0.25 eV back barrier, the second-subband
# share would be about 20%)
mu = mu_at[TEMP]
second_share = expit((mu - (sub[1] - sub[0])) / kt)
m_l_z = 1 / (1 / (3 * M_L_LONG) + 2 / (3 * M_L_TRANS))
m_l_dos = np.sqrt(M_L_TRANS * (M_L_TRANS + 2 * M_L_LONG) / 3)
l_level = L_OFFSET + well_states(u_well, m_l_z)[0][0]
l_share = 4 * m_l_dos / M_R * expit((sub[0] + mu - l_level) / kt)
f_ox = COUL * DENS / K_OX                         # V/nm
top = OFFSET - sub[0] - mu
assert top - f_ox * T_OX > 0
action = quad(lambda z: np.sqrt(M_OX * (top - f_ox * z) / H2), 0, T_OX)[0]
transmission = np.exp(-2 * action)
attempt = flat[0] * sc.e / (np.pi * sc.hbar)
leakage = sc.e * DENS * 1e14 * attempt * transmission


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Effective mass ratio", M_R, "")
show("SiO2 reference permittivity", K_REF, "", ".1f")
show("Al2O3 permittivity (rough)", K_OX, "", ".1f")
show("GaAs permittivity (rough)", K_CH, "", ".1f")
show("Al2O3 thickness", T_OX, "nm", ".1f")
show("Well width", WELL, "nm", ".1f")
show("Sheet density", DENS * 1e14, "cm^-2", ".2e")
show("Temperature", TEMP, "K", ".0f")
show("Bohr radius", A0, "nm", ".5f")
show("Density of states", dos * 1e14, "eV^-1 cm^-2", ".3e")
show("Quantum capacitance", c_q, "uF/cm^2")
show("Quantum EOT t_Q, formula", t_q, "nm", ".4f")
show("Quantum EOT, counted states", t_q_count, "nm", ".4f")
show("Oxide EOT", eot_ox, "nm")
show("Oxide EOT + t_Q", eot_ox + t_q, "nm")
show("Total EOT, energy minimisation", eot_min, "nm")
show("Capacitance lost to t_Q", 100 * t_q / (eot_ox + t_q), "%", ".1f")
show("Fermi energy at T=0", e_fermi, "eV", ".4f")
show("Thermal energy kT", kt, "eV", ".4f")
show("Chemical potential at 300 K", mu, "eV", ".4f")
show("t_Q at 300 K", thermal_t_q(TEMP), "nm", ".4f")
show("t_Q at 77 K", thermal_t_q(77.0), "nm", ".4f")
show("Density for 1% thermal excess, 300 K", n_one_percent * 1e14,
     "cm^-2", ".2e")
show("Layer EOT, undistorted well formula", t_rigid, "nm")
show("Layer EOT, numerical low density", t_small, "nm")
show("Layer EOT, self-consistent, hard walls", t_layer, "nm")
show("Oxide + t_Q + layer EOT", eot_ox + t_q + t_layer, "nm")
show("Subband energy, flat well", flat[0], "eV", ".4f")
show("Subband energy, self-consistent", sub[0], "eV", ".4f")
show("Subband spacing, self-consistent", sub[1] - sub[0], "eV", ".4f")
show("Bulk gap (rough)", GAP_BULK, "eV", ".2f")
show("Nonparabolicity alpha", alpha, "eV^-1")
show("Nonparabolic DOS factor", np_factor, "")
show("t_Q with nonparabolicity, T=0", t_q / np_factor, "nm")
show("Exchange EOT, ideal sheet T=0", t_exchange, "nm")
show("Second-subband DOS share vs D, hard walls", 100 * second_share, "%", ".2f")
show("L-valley offset (rough)", L_OFFSET, "eV", ".2f")
show("L longitudinal mass (rough)", M_L_LONG, "", ".1f")
show("L transverse mass (rough)", M_L_TRANS, "")
show("L-valley DOS share vs D", 100 * l_share, "%", ".2f")
show("Trap density (rough)", D_TRAP * 1e14, "eV^-1 cm^-2", ".1e")
show("Trap density / D", 100 * D_TRAP / dos, "%", ".1f")
show("Oxide field", f_ox * 10, "MV/cm")
show("Breakdown field (rough)", F_BREAK, "MV/cm", ".1f")
show("Oxide field / breakdown", 100 * f_ox * 10 / F_BREAK, "%", ".1f")
show("Oxide band offset (rough)", OFFSET, "eV", ".1f")
show("Oxide tunnelling mass (rough)", M_OX, "", ".2f")
show("WKB transmission", transmission, "", ".1e")
show("Leakage estimate", leakage, "A/cm^2", ".1e")
print("PASS")
```

Running it gives:

```
Effective mass ratio: 0.067
SiO2 reference permittivity: 3.9
Al2O3 permittivity (rough): 9.0
GaAs permittivity (rough): 12.9
Al2O3 thickness: 4.0 nm
Well width: 10.0 nm
Sheet density: 2.00e+12 cm^-2
Temperature: 300 K
Bohr radius: 0.05292 nm
Density of states: 2.799e+13 eV^-1 cm^-2
Quantum capacitance: 4.484 uF/cm^2
Quantum EOT t_Q, formula: 0.7701 nm
Quantum EOT, counted states: 0.7703 nm
Oxide EOT: 1.733 nm
Oxide EOT + t_Q: 2.503 nm
Total EOT, energy minimisation: 2.503 nm
Capacitance lost to t_Q: 30.8 %
Fermi energy at T=0: 0.0715 eV
Thermal energy kT: 0.0259 eV
Chemical potential at 300 K: 0.0698 eV
t_Q at 300 K: 0.8219 nm
t_Q at 77 K: 0.7701 nm
Density for 1% thermal excess, 300 K: 3.34e+12 cm^-2
Layer EOT, undistorted well formula: 1.199 nm
Layer EOT, numerical low density: 1.199 nm
Layer EOT, self-consistent, hard walls: 0.987 nm
Oxide + t_Q + layer EOT: 3.490 nm
Subband energy, flat well: 0.0561 eV
Subband energy, self-consistent: 0.1569 eV
Subband spacing, self-consistent: 0.1636 eV
Bulk gap (rough): 1.42 eV
Nonparabolicity alpha: 0.613 eV^-1
Nonparabolic DOS factor: 1.146
t_Q with nonparabolicity, T=0: 0.672 nm
Exchange EOT, ideal sheet T=0: -0.136 nm
Second-subband DOS share vs D, hard walls: 2.58 %
L-valley offset (rough): 0.29 eV
L longitudinal mass (rough): 1.9
L transverse mass (rough): 0.075
L-valley DOS share vs D: 0.95 %
Trap density (rough): 5.0e+12 eV^-1 cm^-2
Trap density / D: 17.9 %
Oxide field: 0.402 MV/cm
Breakdown field (rough): 7.0 MV/cm
Oxide field / breakdown: 5.7 %
Oxide band offset (rough): 2.0 eV
Oxide tunnelling mass (rough): 0.25
WKB transmission: 2.6e-12
Leakage estimate: 2.3e-05 A/cm^2
PASS
```
